# Choosing the Potential Mesh for Depth Profiles in MOS Silicon: a program that tests the result

```python
"""Potential-depth profile of MOS silicon by quadrature in a logarithmic variable.

Result under test:
    x(v) = L * integral from 0 to ln(vs/v) of h(vs*exp(-t)) dt
    h(v) = |v|/sqrt(2G),  G = (1-r)(exp(-v)+v-1) + r(exp(v)-v-1)
v  : downward band bending divided by kT; vs is its value at the surface
r  : bulk electron density / (bulk electron + hole density)
L  : Debye length of the bulk;  x : depth below the oxide
Assumed: uniform ionized acceptors, Boltzmann carriers, one Fermi level.
Working units: nm, V, nm^-3; fields in V/nm (1 V/nm = 10 MV/cm).
"""
from math import factorial, gamma
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

# Example inputs: round, rough values for a bulk n-channel transistor.
ACCEPTORS = 1e17 * 1e-21
EPS_SI, EPS_OX = 11.7, 3.9
PSI_S, T_OX = 0.95, 5.0
COULOMB = sc.e / sc.epsilon_0 * 1e9       # e/epsilon_0 in V nm


def silicon(temperature):
    """Bulk densities and Debye length from rough band parameters."""
    vt = sc.k * temperature / sc.e
    nc = 2.9e19 * 1e-21 * (temperature / 300) ** 1.5
    nv = 3.1e19 * 1e-21 * (temperature / 300) ** 1.5
    gap = 1.12 - 2.7e-4 * (temperature - 300)
    ni = np.sqrt(nc * nv) * np.exp(-gap / (2 * vt))
    p0 = ACCEPTORS / 2 + np.sqrt(ACCEPTORS ** 2 / 4 + ni ** 2)
    n0 = ni ** 2 / p0
    debye = np.sqrt(EPS_SI * vt / (COULOMB * (p0 + n0)))
    return SimpleNamespace(vt=vt, nc=nc, nv=nv, gap=gap, ni=ni, p0=p0,
                           n0=n0, r=n0 / (p0 + n0), L=debye)


def q(v):
    """(exp(v)-v-1)/v^2 without cancellation at small v."""
    v = np.asarray(v, dtype=float)
    small = np.abs(v) < 0.5
    series = np.zeros_like(v)
    for k in range(18, 1, -1):
        series = series * v + 1.0 / factorial(k)
    safe = np.where(small, 1.0, v)
    return np.where(small, series, (np.expm1(safe) - safe) / safe ** 2)


def h(v, r):
    return 1.0 / np.sqrt(2 * (1 - r) * q(-np.asarray(v)) + 2 * r * q(v))


def depth(v, vs, r, L, order=8, cap=1.0, weight=None):
    """Depth at bending v, or the integral of weight(v) over that depth."""
    target = abs(v)
    edges = [abs(vs)]
    while edges[-1] > target:
        top = edges[-1]
        edges.append(max(top - cap, top * np.exp(-0.5), target))
    tau = np.log(abs(vs) / np.array(edges))
    half = np.diff(tau) / 2
    mid = tau[:-1] + half
    nodes, weights = np.polynomial.legendre.leggauss(order)
    bend = vs * np.exp(-(mid[:, None] + half[:, None] * nodes))
    values = h(bend, r)
    if weight is not None:
        values = values * weight(bend)
    return L * float(np.sum(half[:, None] * weights * values))


def field(psi, s):
    return abs(psi) / (s.L * float(h(psi / s.vt, s.r)))


def charge_function(v, r):
    """Minus the charge density over (p0+n0)."""
    return -(1 - r) * np.expm1(-v) + r * np.expm1(v)


def poisson_newton(vs, r, L, intervals):
    """Finite-difference solution of L^2 v'' = charge_function(v)."""
    b, xmax = 7.0, 60 * L
    x = xmax * np.expm1(b * np.linspace(0, 1, intervals + 1)) / np.expm1(b)
    step = np.diff(x)
    left, right = step[:-1], step[1:]
    cell = (left + right) / (2 * L ** 2)
    if vs > 0:
        v = vs * np.clip(1 - x / (L * np.sqrt(2 * vs)), 0, 1) ** 2
    else:
        v = vs * np.exp(-x / L)
    v[-1] = 0.0
    converged = False
    for _ in range(300):
        inner = v[1:-1]
        residual = ((v[2:] - inner) / right - (inner - v[:-2]) / left
                    - cell * charge_function(inner, r))
        slope = (1 - r) * np.exp(-inner) + r * np.exp(inner)
        band = np.zeros((3, intervals - 1))
        band[0, 1:] = 1 / right[:-1]
        band[1] = -1 / right - 1 / left - cell * slope
        band[2, :-1] = 1 / left[1:]
        change = solve_banded((1, 1), band, -residual)
        largest = np.max(np.abs(change))
        v[1:-1] += change * min(1.0, 1.0 / max(largest, 1e-300))
        if largest < 1e-7:
            converged = True
            break
    assert converged
    return x, v


def worst_depth_error(x, v, vs, r, L):
    last = np.flatnonzero(np.abs(v) > 1e-6)[-1]
    picks = np.unique(np.linspace(1, last, 150).astype(int))
    return max(abs(depth(v[i], vs, r, L) - x[i]) for i in picks)


s = silicon(300.0)
vs = PSI_S / s.vt
asym = 1 - 2 * s.r

# Debye length from the atomic-unit expression.
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
L_au = np.sqrt(EPS_SI * s.vt / hartree
               / (4 * np.pi * (s.p0 + s.n0) * bohr ** 3))
assert abs(L_au * bohr / s.L - 1) < 1e-7

# First integral against direct quadrature of the charge.
for v_test in (-6.0, 0.3, 10.0, vs):
    work = quad(lambda y: charge_function(y, s.r), 0, v_test,
                epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    assert abs((v_test / float(h(v_test, s.r))) ** 2 / 2 / work - 1) < 1e-8

# Depth against high-precision integration in the original variable.
V_END = 1e-6
mp.mp.dps = 30
r_mp = mp.mpf(float(s.r))


def inverse_slope(y):
    g = ((1 - r_mp) * (mp.exp(-y) + y - 1) + r_mp * (mp.exp(y) - y - 1))
    return 1 / mp.sqrt(2 * g)


breaks = [mp.mpf(V_END)] + [mp.mpf(10) ** k for k in range(-5, 1)]
breaks += [mp.mpf(k) for k in (5, 10, 15, 20, 25, 30)] + [mp.mpf(float(vs))]
x_mp = float(mp.quad(inverse_slope, breaks)) * s.L
x_end = depth(V_END, vs, s.r, s.L)
assert abs(x_end / x_mp - 1) < 1e-9

# Intrinsic silicon has a closed solution.
closed = np.log(np.tanh(12 / 4) / np.tanh(1e-5 / 4))
assert abs(depth(1e-5, 12.0, 0.5, 1.0) / closed - 1) < 1e-10

# Poisson's equation solved on a grid, inversion then accumulation.
xc, vc = poisson_newton(vs, s.r, s.L, 4000)
xf, vf = poisson_newton(vs, s.r, s.L, 8000)
err_coarse = worst_depth_error(xc, vc, vs, s.r, s.L)
err_fine = worst_depth_error(xf, vf, vs, s.r, s.L)
assert err_fine < 0.01 and 3.5 < err_coarse / err_fine < 4.5
va = -0.15 / s.vt
xa, v_acc = poisson_newton(va, s.r, s.L, 8000)
err_acc = worst_depth_error(xa, v_acc, va, s.r, s.L)
assert err_acc < 0.01

# Surface field (Gauss's law) and inversion density from the grid solution.
F_s = field(PSI_S, s)
F_grid = trapezoid(charge_function(vf, s.r), xf) * s.vt / s.L ** 2
assert abs(F_grid / F_s - 1) < 1e-4
N_inv = depth(V_END, vs, s.r, s.L, weight=lambda y: s.n0 * np.expm1(y))
excess = s.n0 * np.expm1(vf)
assert abs(trapezoid(excess, xf) / N_inv - 1) < 1e-4
classical_centroid = trapezoid(excess * xf, xf) / trapezoid(excess, xf)
N_tot = EPS_SI * F_s / COULOMB
N_dep = N_tot - N_inv

# Exponential tail: constant, first correction, amplitude on the grid.
C = sum(quad(lambda y: (float(h(y, s.r)) - 1) / y, lo, hi,
             epsabs=1e-11, epsrel=1e-11, limit=200)[0]
        for lo, hi in ((0, 1), (1, 25), (25, vs)))
v_t = 0.1
tail_x = s.L * (np.log(vs / v_t) + C - asym * v_t / 6)
assert abs(depth(v_t, vs, s.r, s.L) - tail_x) < 1e-5 * s.L
i_tail = int(np.argmin(np.abs(vf - 1e-4)))
grid_amp = vf[i_tail] * np.exp(xf[i_tail] / s.L)
assert abs(grid_amp / (vs * np.exp(C)) - 1) < 1e-3

# Equal numbers of Gauss nodes in v and in ln v; panels with/without kT cap.
x_ref = depth(V_END, vs, s.r, s.L, order=16)


def one_rule(n, logarithmic):
    z, w = np.polynomial.legendre.leggauss(n)
    if logarithmic:
        span = np.log(vs / V_END)
        y = vs * np.exp(-span * (z + 1) / 2)
        return s.L * span / 2 * np.sum(w * h(y, s.r))
    y = V_END + (vs - V_END) * (z + 1) / 2
    return s.L * (vs - V_END) / 2 * np.sum(w * h(y, s.r) / y)


rule_error = {(n, lg): abs(one_rule(n, lg) - x_ref)
              for n in (64, 256) for lg in (False, True)}
assert rule_error[64, True] < 0.05 and rule_error[256, True] < 1e-6
assert rule_error[256, False] > 10
err_cap = abs(x_end - x_ref)
err_nocap = abs(depth(V_END, vs, s.r, s.L, cap=1e9) - x_ref)
assert err_cap < 1e-9 and err_nocap > 100 * max(err_cap, 1e-12)


def potential_at(x):
    t = brentq(lambda y: depth(vs * np.exp(-y), vs, s.r, s.L) - x, 0, 60)
    return PSI_S * np.exp(-t)


psi_50 = potential_at(50.0)
assert abs(np.interp(50.0, xf, vf) * s.vt / psi_50 - 1) < 1e-4
W_dep = np.sqrt(2 * EPS_SI * PSI_S / (COULOMB * ACCEPTORS))
psi_W = potential_at(W_dep)

# Neglected: Fermi-Dirac statistics of the electrons.
n_s = s.n0 * np.exp(vs)
eta_s = np.log(n_s / s.nc)


def fermi(j, eta):
    return quad(lambda y: y ** j / (1 + np.exp(y - eta)), 0, 60,
                limit=200)[0] / gamma(j + 1)


ratio_n = fermi(0.5, eta_s) / np.exp(eta_s)
F_fd = np.sqrt(F_s ** 2 + 2 * COULOMB * s.vt / EPS_SI
               * (s.nc * fermi(1.5, eta_s) - n_s))

# Neglected: confinement, estimated with a triangular well and rough masses.
H2M = sc.hbar ** 2 / (2 * sc.m_e * sc.e) * 1e18      # eV nm^2
AIRY = -ai_zeros(10)[0]
LADDERS = ((2, 0.19, 0.916), (4, np.sqrt(0.19 * 0.916), 0.19))


def levels(F, mz):
    return AIRY * (H2M / mz) ** (1 / 3) * F ** (2 / 3)


def sheet(F, eta):
    return sum(g * md * s.vt / (2 * np.pi * H2M)
               * np.sum(np.log1p(np.exp(eta - levels(F, mz) / s.vt)))
               for g, md, mz in LADDERS)


def well_field(N):
    return (N_dep + N / 2) * COULOMB / EPS_SI


N_q = brentq(lambda N: sheet(well_field(N), eta_s) - N, 0, 1)
F_q = well_field(N_q)
E0 = levels(F_q, 0.916)[0]
z0 = 2 * E0 / (3 * F_q)
extra = brentq(lambda d: sheet(well_field(N_inv), eta_s + d / s.vt) - N_inv,
               0, 0.5)
dz = 0.01
z = dz * np.arange(1, 3001)
kin = H2M / 0.916 / dz ** 2
E_num, psi_num = eigh_tridiagonal(2 * kin + F_q * z, -kin * np.ones(2999),
                                  select="i", select_range=(0, 0))
assert abs(E_num[0] / E0 - 1) < 1e-3
assert abs(np.sum(psi_num[:, 0] ** 2 * z) / z0 - 1) < 1e-3

# Neglected: incomplete ionization (rough level 0.045 eV, degeneracy 4).
occ = 4 / s.nv * np.exp(0.045 / s.vt)
p_ion = brentq(lambda p: p - ACCEPTORS / (1 + occ * p), 0, ACCEPTORS)


def rho_ion(v):
    p = p_ion * np.exp(-v)
    return p - ACCEPTORS / (1 + occ * p)


slope_ion = (rho_ion(-1e-4) - rho_ion(1e-4)) / 2e-4
L_ion = np.sqrt(EPS_SI * s.vt / (COULOMB * slope_ion))

# Neglected: oxide leakage (rough barrier 3.1 eV, mass 0.4) and breakdown.
F_ox = EPS_SI / EPS_OX * F_s
V_gate = PSI_S + F_ox * T_OX
wkb = 2 * quad(lambda y: np.sqrt(0.4 * (3.1 - F_ox * y) / H2M), 0, T_OX)[0]
attempt = E0 * sc.e / sc.h
J_leak = sc.e * N_inv * 1e14 * attempt * np.exp(-wkb)

# Temperature of use: same gate voltage above flat band, 400 K.
hot = silicon(400.0)
psi_hot = brentq(lambda y: y + EPS_SI / EPS_OX * field(y, hot) * T_OX - V_gate,
                 0.3, 1.1)
x01 = depth(0.1 / s.vt, vs, s.r, s.L)
x01_hot = depth(0.1 / hot.vt, psi_hot / hot.vt, hot.r, hot.L)

print(f"acceptors {ACCEPTORS*1e21:.2e} cm^-3; T 300 K; eps {EPS_SI}")
print(f"surface bending {PSI_S:.3f} V; oxide {T_OX:.1f} nm, eps {EPS_OX}")
print(f"kT/e {s.vt:.6f} V; vs {vs:.4f}; gap {s.gap:.3f} eV")
print(f"ni {s.ni*1e21:.3e}, bulk n0 {s.n0*1e21:.3e} cm^-3; r {s.r:.3e}")
print(f"Debye length {s.L:.4f} nm = {L_au:.2f} bohr")
print("psi (V)    depth (nm)   field (MV/cm)   h")
for psi in (0.95, 0.9, 0.8, 0.6, 0.4, 0.2, 0.1, 0.03, 0.01, 1e-3, 1e-6):
    print(f"{psi:<9.6g} {depth(psi/s.vt, vs, s.r, s.L):10.4f}"
          f" {10*field(psi, s):14.6f} {float(h(psi/s.vt, s.r)):10.5f}")
print(f"depth at v=1e-6: {x_end:.6f} nm; high precision {x_mp:.6f} nm")
print(f"potential at 50 nm: {psi_50:.5f} V")
print(f"depletion-approximation width {W_dep:.3f} nm")
print(f"full potential at that width {psi_W*1e3:.3f} mV")
print(f"tail constant C {C:.6f}; amplitude psi_s*exp(C) {PSI_S*np.exp(C):.3f} V")
for n in (64, 256):
    print(f"{n} nodes: error in v {rule_error[n, False]:.3e} nm,"
          f" in ln v {rule_error[n, True]:.1e} nm")
print(f"8-node panels: error with kT cap {err_cap:.1e} nm")
print(f"8-node panels: error without cap {err_nocap:.1e} nm")
print(f"grid vs quadrature, 4000 intervals: {err_coarse:.2e} nm")
print(f"grid vs quadrature, 8000 intervals: {err_fine:.2e} nm")
print(f"same, accumulation at -0.15 V: {err_acc:.2e} nm")
print(f"total charge/e {N_tot*1e14:.4e} cm^-2")
print(f"inversion density {N_inv*1e14:.4e} cm^-2")
print(f"depletion density {N_dep*1e14:.4e} cm^-2")
print(f"classical inversion mean depth {classical_centroid:.3f} nm")
print(f"surface n {n_s*1e21:.3e} cm^-3; Fermi/Boltzmann {ratio_n:.4f}")
print(f"surface field with Fermi statistics {10*F_fd:.5f} MV/cm")
print(f"well field {10*F_q:.4f} MV/cm; lowest level {E0:.4f} eV")
print(f"lowest-subband mean depth {z0:.3f} nm")
print(f"quantum inversion density, same psi_s {N_q*1e14:.3e} cm^-2")
print(f"quantum/classical inversion density {N_q/N_inv:.3f}")
print(f"extra bending for classical density {extra*1e3:.1f} mV")
print(f"neutral acceptors in bulk {100*(1-p_ion/ACCEPTORS):.2f} percent")
print(f"Debye length with incomplete ionization {L_ion:.4f} nm")
print(f"mean dopant spacing {ACCEPTORS**(-1/3):.2f} nm")
print(f"oxide field {10*F_ox:.3f} MV/cm; share of rough 10: {F_ox:.3f}")
print(f"gate voltage above flat band {V_gate:.4f} V")
print(f"oxide WKB exponent {wkb:.2f}; leakage about {J_leak:.1e} A/cm2")
print(f"band bending / gap {PSI_S/s.gap:.3f}")
print(f"400 K: psi_s {psi_hot:.4f} V; Debye length {hot.L:.3f} nm")
print(f"depth of 0.1 V: 300 K {x01:.3f} nm, 400 K {x01_hot:.3f} nm")
print("all assertions hold")
```

Printed output:

```
acceptors 1.00e+17 cm^-3; T 300 K; eps 11.7
surface bending 0.950 V; oxide 5.0 nm, eps 3.9
kT/e 0.025852 V; vs 36.7476; gap 1.120 eV
ni 1.173e+10, bulk n0 1.376e+03 cm^-3; r 1.376e-14
Debye length 12.9288 nm = 244.32 bohr
psi (V)    depth (nm)   field (MV/cm)   h
0.95          0.0000       0.358841    2.04768
0.9           1.9395       0.203767    3.41626
0.8           7.8438       0.155719    3.97364
0.6          21.7212       0.133265    3.48238
0.4          38.3295       0.107578    2.87592
0.2          60.4322       0.073397    2.10763
0.1          76.9087       0.048065    1.60921
0.03         98.1434       0.019465    1.19211
0.01        114.0086       0.007267    1.06442
0.001       144.5283       0.000769    1.00645
1e-06       233.9208       0.000001    1.00001
depth at v=1e-6: 281.180457 nm; high precision 281.180457 nm
potential at 50 nm: 0.28498 V
depletion-approximation width 110.838 nm
full potential at that width 12.569 mV
tail constant C 4.328748; amplitude psi_s*exp(C) 72.057 V
64 nodes: error in v 1.026e+02 nm, in ln v 8.1e-05 nm
256 nodes: error in v 6.690e+01 nm, in ln v 1.1e-13 nm
8-node panels: error with kT cap 0.0e+00 nm
8-node panels: error without cap 3.9e-04 nm
grid vs quadrature, 4000 intervals: 4.16e-03 nm
grid vs quadrature, 8000 intervals: 1.04e-03 nm
same, accumulation at -0.15 V: 2.98e-04 nm
total charge/e 2.3202e+12 cm^-2
inversion density 1.2413e+12 cm^-2
depletion density 1.0789e+12 cm^-2
classical inversion mean depth 1.253 nm
surface n 1.253e+19 cm^-3; Fermi/Boltzmann 0.8755
surface field with Fermi statistics 0.34945 MV/cm
well field 0.1972 MV/cm; lowest level 0.0591 eV
lowest-subband mean depth 1.999 nm
quantum inversion density, same psi_s 3.926e+11 cm^-2
quantum/classical inversion density 0.316
extra bending for classical density 48.1 mV
neutral acceptors in bulk 6.44 percent
Debye length with incomplete ionization 12.9557 nm
mean dopant spacing 21.54 nm
oxide field 1.077 MV/cm; share of rough 10: 0.108
gate voltage above flat band 1.4883 V
oxide WKB exponent 54.50; leakage about 6.1e-18 A/cm2
band bending / gap 0.848
400 K: psi_s 0.8428 V; Debye length 14.929 nm
depth of 0.1 V: 300 K 76.909 nm, 400 K 70.124 nm
all assertions hold
```
